\section*{Ising Fields and Couplings for a Probabilistic AND Gate}

\section*{Problem}

Three spins $s_A,s_B,s_C=\pm1$ represent the inputs $A,B$ and the output $C$ of a logic gate, with $s=+1$ for bit 1 and $s=-1$ for bit 0. Their energy, in units of one weight step, is
\begin{equation}
E=-\left(J_{AB}s_As_B+J_{AC}s_As_C+J_{BC}s_Bs_C+h_As_A+h_Bs_B+h_Cs_C\right).
\label{eq:E}
\end{equation}
Each pair is counted once. A state is written $(s_As_Bs_C)$, so $(+--)$ means $A=1$, $B=0$, $C=0$.

\begin{enumerate}
\item[(a)] Find all fields and couplings for which the four states obeying $C=A\ \mathrm{AND}\ B$, and no others, have the lowest energy. Can the gate work without fields, or without $J_{AB}$?
\item[(b)] If no coupling may exceed $J_{\max}$ in magnitude, while the fields are free, which choice makes the smallest gap to an invalid state as large as possible? Verify it for $J_{\max}=2$ by listing all eight energies.
\item[(c)] The spins are realized as probabilistic bits. Each is redrawn independently at rate $1/\tau$, one at a time, with
\begin{equation}
P(s_i=+1)=\tfrac12\left[1+\tanh(gI_i)\right],\qquad I_i=h_i+\sum_{j\ne i}J_{ij}s_j,
\label{eq:update}
\end{equation}
where $J_{ij}=J_{ji}$. Find the stationary probability of a valid state, and the reliability of the gate when its inputs or its output are held fixed.
\item[(d)] Find the slowest relaxation time for large $g$.
\item[(e)] Take $g=V_u/V_0$, with $V_u=50$ mV per weight unit, response voltage $V_0=50$ mV and $\tau=10$ ns. Evaluate the results and estimate the effect of input offsets of 5 mV, weight errors of 1\%, a 10\% change of $V_0$, a network delay of 0.1 ns and a supply of 0.8 V.
\end{enumerate}

\section*{Solution}

\subsection*{(a) Degeneracy and gaps}

Inserting the valid states in Eq.~\eqref{eq:E} gives
\begin{align}
E(---)&=-J_{AB}-J_{AC}-J_{BC}+h_A+h_B+h_C,\\
E(+++)&=-J_{AB}-J_{AC}-J_{BC}-h_A-h_B-h_C,\\
E(+--)&=J_{AB}+J_{AC}-J_{BC}-h_A+h_B+h_C,\\
E(-+-)&=J_{AB}-J_{AC}+J_{BC}+h_A-h_B+h_C.
\end{align}
Equality of the first two requires $h_A+h_B+h_C=0$. The common energy is then
\begin{equation}
E_0=-(J_{AB}+J_{AC}+J_{BC}).
\end{equation}
In the third energy, $h_B+h_C=-h_A$, so its equality with $E_0$ reads
\begin{equation}
J_{AB}+J_{AC}-J_{BC}-2h_A=-J_{AB}-J_{AC}-J_{BC},
\end{equation}
which fixes $h_A$. The fourth energy fixes $h_B$ in the same way, with $A$ and $B$ exchanged, and the zero sum fixes $h_C$:
\begin{equation}
\begin{aligned}
h_A&=J_{AB}+J_{AC},\qquad h_B=J_{AB}+J_{BC},\\
h_C&=-(2J_{AB}+J_{AC}+J_{BC}).
\end{aligned}
\label{eq:h}
\end{equation}
Three couplings remain free. Equal energies do not yet make these states the lowest, so the invalid states must be examined. Using the zero sum of the fields and then Eq.~\eqref{eq:h},
\begin{align}
E(++-)&=-J_{AB}+J_{AC}+J_{BC}+2h_C=-5J_{AB}-J_{AC}-J_{BC},\\
E(+-+)&=J_{AB}-J_{AC}+J_{BC}+2h_B=3J_{AB}-J_{AC}+3J_{BC},\\
E(-++)&=J_{AB}+J_{AC}-J_{BC}+2h_A=3J_{AB}+3J_{AC}-J_{BC},\\
E(--+)&=-J_{AB}+J_{AC}+J_{BC}-2h_C=3(J_{AB}+J_{AC}+J_{BC}).
\end{align}
Subtracting $E_0$ gives the gaps
\begin{equation}
\begin{aligned}
\Delta(++-)&=-4J_{AB}, &\Delta(+-+)&=4(J_{AB}+J_{BC}),\\
\Delta(-++)&=4(J_{AB}+J_{AC}), &\Delta(--+)&=4(J_{AB}+J_{AC}+J_{BC}).
\end{aligned}
\label{eq:gaps}
\end{equation}
The last gap is the sum of the other three. All four are therefore positive if and only if
\begin{equation}
J_{AB}<0,\qquad J_{AC}>-J_{AB},\qquad J_{BC}>-J_{AB}.
\label{eq:ineq}
\end{equation}
Equations \eqref{eq:h} and \eqref{eq:ineq} are the complete answer. The output tends to align with each input, while the inputs repel each other.

Without fields, reversing all spins leaves $E$ unchanged. It turns the valid state $(+--)$ into the invalid state $(-++)$, so the two cannot be separated. Without $J_{AB}$, the fields needed for degeneracy give $\Delta(++-)=0$: the wrong answer $C=0$ for $A=B=1$ costs nothing. Both ingredients are necessary.

\subsection*{(b) The largest smallest gap}

The smallest gap cannot exceed the average of any two gaps. Hence
\begin{equation}
\Delta_{\min}\le\tfrac12\left[\Delta(++-)+\Delta(-++)\right]=2J_{AC}\le2J_{\max}.
\end{equation}
Equality requires $J_{AC}=J_{\max}$ and both gaps equal to $2J_{\max}$, hence $J_{AB}=-J_{\max}/2$. The condition $\Delta(+-+)\ge2J_{\max}$ then gives $J_{BC}\ge J_{\max}$, so $J_{BC}=J_{\max}$. For $J_{\max}=2$,
\begin{equation}
\begin{aligned}
(J_{AB},J_{AC},J_{BC})&=(-1,2,2),\\
(h_A,h_B,h_C)&=(1,1,-2).
\end{aligned}
\label{eq:choice}
\end{equation}
Direct insertion gives the following sums.

\begin{center}
\begin{tabular}{cccrrr}
$ABC$ & state & valid & pair sum & field sum & $E$\\
000 & $(---)$ & yes & $3$ & $0$ & $-3$\\
010 & $(-+-)$ & yes & $1$ & $2$ & $-3$\\
100 & $(+--)$ & yes & $1$ & $2$ & $-3$\\
111 & $(+++)$ & yes & $3$ & $0$ & $-3$\\
011 & $(-++)$ & no & $1$ & $-2$ & $1$\\
101 & $(+-+)$ & no & $1$ & $-2$ & $1$\\
110 & $(++-)$ & no & $-5$ & $4$ & $1$\\
001 & $(--+)$ & no & $-5$ & $-4$ & $9$
\end{tabular}
\end{center}

Here $E$ is minus the sum of the two preceding columns. The four valid states share the lowest energy, $-3$, and the smallest gap is 4. A separate numerical maximization over the weights, with $|J|\le2$, also gives 4; it gives 0 when either the fields or $J_{AB}$ are set to zero.

\subsection*{(c) Stationary probabilities}

Only the terms containing $s_i$ change when spin $i$ flips, so $E(s_i=+1)-E(s_i=-1)=-2I_i$. The ratio of upward to downward flip rates is
\begin{equation}
\frac{1+\tanh(gI_i)}{1-\tanh(gI_i)}=e^{2gI_i}
=e^{-g[E(s_i=+1)-E(s_i=-1)]}.
\end{equation}
Weights proportional to $e^{-gE}$ therefore balance every flip against its reverse. All flip rates are positive, so every state can be reached and this stationary distribution is unique. With energies measured from $E_0$, four states have weight 1, three have $e^{-4g}$ and one has $e^{-12g}$:
\begin{equation}
P_{\mathrm{valid}}=\frac{4}{4+3e^{-4g}+e^{-12g}}.
\label{eq:pvalid}
\end{equation}

Holding bits fixed keeps the same relative weights among the remaining states. If at least one input is 1, the correct and wrong outputs differ in energy by 4, so the correct one has probability $1/(1+e^{-4g})$. For $A=B=0$ the difference is 12, and the probability is $1/(1+e^{-12g})$.

The gate also runs backwards. Fixing the output gives
\begin{align}
P(A=B=1\,|\,C=1)&=\frac{1}{1+2e^{-4g}+e^{-12g}},\\
P(\text{valid inputs}\,|\,C=0)&=\frac{3}{3+e^{-4g}}.
\end{align}
In the second case the three valid input pairs are equally likely, because their energies are equal.

For $g\to0$ all eight states are equally likely and $P_{\mathrm{valid}}=1/2$. For large $g$ the invalid probability tends to $\frac34e^{-4g}$.

\subsection*{(d) Relaxation time}

The valid states $(+--)$, $(---)$ and $(-+-)$ are connected by single flips that cost no energy and occur at rate $1/(2\tau)$. The state $(+++)$ is different: each of its three possible flips leads to an invalid state with energy 4 higher. At large $g$ each such flip has rate
\begin{equation}
\frac1\tau\,\frac{1}{1+e^{4g}}\simeq\frac{e^{-4g}}{\tau}.
\end{equation}

From $(-++)$ two flips go downhill, each by 4 and hence at equal rates: one returns to $(+++)$ and one leads to $(-+-)$. The escape probability is $1/2$, and by symmetry it is also $1/2$ from $(+-+)$. From $(++-)$ all three flips go downhill and two of them escape, so the probability is $2/3$. The total rate of leaving $(+++)$ for the other valid states is
\begin{equation}
k_{\mathrm{out}}=\frac{e^{-4g}}{\tau}\left(\frac12+\frac12+\frac23\right)=\frac{5}{3}\frac{e^{-4g}}{\tau}.
\end{equation}
In the stationary state $(+++)$ has weight $1/4$ and the other three together $3/4$. Balance of the two flows gives $k_{\mathrm{in}}=k_{\mathrm{out}}/3$. A two-group imbalance decays at the sum of the rates, so
\begin{equation}
t_{\mathrm{rel}}\simeq\frac{1}{k_{\mathrm{out}}+k_{\mathrm{in}}}=\frac{9}{20}\,\tau e^{4g}.
\label{eq:trel}
\end{equation}
The product of invalid probability and relaxation time tends to $\frac34\cdot\frac{9}{20}\tau=\frac{27}{80}\tau$. At fixed $\tau$ and with these weight ratios, fewer errors are thus paid for by proportionally slower sampling.

\subsection*{(e) Numbers for a device}

For $g=50/50=1$, $e^{-4}=0.0183$ and $e^{-12}=6\times10^{-6}$, so
\begin{equation}
P_{\mathrm{valid}}=\frac{4}{4+3(0.0183)+6\times10^{-6}}=0.986.
\end{equation}
Each valid state has probability 0.247. With fixed inputs, the output is correct with probability 0.982 if at least one input is 1, and 0.999994 if both are 0. Fixing $C=1$ returns $A=B=1$ with probability 0.965. Fixing $C=0$ returns each valid input pair with probability 0.331.

The slowest relaxation time, from the eigenvalues of the full update process, is 252 ns; Eq.~\eqref{eq:trel} gives 246 ns, about 2\% less. Without network delay, raising $g$ to 2 increases $P_{\mathrm{valid}}$ to 0.99975 but lengthens the relaxation time to $13.4\ \mu$s.

\paragraph{Offsets.} An offset $\delta_i$ at input $i$ multiplies the weight of a state by $\exp(\sum_i\delta_is_i/V_0)$. Among valid states the largest contrast is between $(+++)$ and $(---)$, when all offsets have the same sign:
\begin{equation}
\frac{P(+++)}{P(---)}=e^{6\delta/V_0}=e^{0.6}=1.82
\qquad(\delta=5\ \mathrm{mV}).
\end{equation}
Offsets of a tenth of $V_0$ thus nearly double one valid frequency relative to another.

\paragraph{Weight errors.} If the six directed couplings and three fields each err by $\pm1\%$, in general $J_{ij}\ne J_{ji}$, and the distribution must be computed from the update process itself. Over all sign combinations the worst ratio between valid states is 1.17, while $P_{\mathrm{valid}}$ stays at or above 0.9856.

\paragraph{Response voltage.} Raising $V_0$ of all bits together by 10\% at fixed $V_u$ lowers $P_{\mathrm{valid}}$ to 0.981. Lowering it by 10\% gives 0.991.

\paragraph{Delay.} Divide time into slots of one delay, and let each bit be redrawn in a slot with probability $0.1/10=0.01$, using the inputs from the start of the slot. Then $P_{\mathrm{valid}}$ is 0.9860 instead of 0.9864. In this model the inputs used are on average only half a slot old. A constant delay of 0.1 ns therefore costs about twice as much, which gives roughly 0.9856. At $g=1$ the effect is still small, but it grows quickly with $g$. In $(---)$ both inputs feel zero field. If both are redrawn within one delay $d$, the second still sees the old value of the first. This reaches $(++-)$ at rate $d/(2\tau^2)$, which does not fall with $g$, and one third of these events end in $(+++)$. Compared with the ideal inflow, equal to $k_{\mathrm{out}}$ per state weight, this makes $(+++)$ more frequent than the other valid states by about $1+(d/10\tau)\,e^{4g}$. The factor is 1.05 at $g=1$ but about 4 at $g=2$, where $(+++)$ then has probability about 0.57, $P_{\mathrm{valid}}$ is 0.9994 and the relaxation time is about $7.7\ \mu$s.

If all bits are instead redrawn together in every step, it collapses to 0.074. The local fields show why. In $(++-)$ they are $(-2,-2,2)$, which favour reversing every spin. In the resulting state $(--+)$ they are $(4,4,-6)$, which favour reversing every spin again. The network alternates between two invalid states. It fails to make the first of these reversals with probability only $1-0.982^3\approx0.05$, and the second failure is rarer still. Entering the cycle is easy by comparison: in $(---)$ the fields are $(0,0,-6)$, so one joint redraw gives $(++-)$ with probability close to $1/4$. Equal lowest energies therefore do not suffice: the updates must also be well separated in time.

\paragraph{Voltage range.} The largest local field is $|I_C|=6$, at $A=B=0$, which needs 300 mV. A 0.8 V supply centred on the switching point offers 400 mV to either side.

\paragraph{Comparison with real devices.} The parameters are rough values for bits based on low-barrier magnetic tunnel junctions and joined by a resistive network. The update rule assumes that each bit uses its inputs only when it is redrawn and holds its value in between. A circuit whose comparator follows a changed input at once, while the junction only supplies slowly varying noise, does not obey this rule. Its valid states need not be equally likely, and the probabilities and relaxation times above do not carry over to it. A redraw time of 10 ns belongs to fast junctions; slower ones lengthen all relaxation times in proportion to $\tau$. The energy $E$ describes the sampling statistics of bits that obey the update rule and is not energy stored in the magnets. For directly coupled magnets in equilibrium at 300 K, the same statistics would require a unit of 25.9 meV and a smallest gap of 103 meV. Real bits are not identical and unbiased as assumed here. The assumed 5 mV offsets disturb the equality of the valid states more than the assumed weight errors do, with a worst ratio of 1.82 against 1.17. Equal sampling of the truth table therefore calls for offsets much smaller than $V_0/6$, and for a delay much shorter than $10\,\tau e^{-4g}$. The remaining values are listed in the numerical output.

\section*{Computed values}
\begin{verbatim}
J_AB, J_AC, J_BC (weight units): -1.0 2.0 2.0
h_A, h_B, h_C (weight units): 1.0 1.0 -2.0
ABC=000 valid=True E=-3 units, P=0.246612
ABC=001 valid=False E=9 units, P=0.000002
ABC=010 valid=True E=-3 units, P=0.246612
ABC=011 valid=False E=1 units, P=0.004517
ABC=100 valid=True E=-3 units, P=0.246612
ABC=101 valid=False E=1 units, P=0.004517
ABC=110 valid=False E=1 units, P=0.004517
ABC=111 valid=True E=-3 units, P=0.246612
smallest gap: 4 units
best gap for |J|<=2 by linear program: 4.0000 units
best gap without fields: 0.0000 units
best gap without J_AB: 0.0000 units
response voltage V_0: 50 mV
voltage per weight unit: 50 mV
g = V_unit/V_0: 1.00
temperature: 300 K
equivalent energy unit: 25.85 meV
equivalent smallest gap: 103.4 meV
total valid probability: 0.98645
valid probability at g=2: 0.999748
P(C=1 | A=B=1): 0.98201
P(C=0 | A=1,B=0): 0.98201
P(C=0 | A=B=0): 0.9999939
P(A=B=1 | C=1): 0.96466
each valid input pair given C=0: 0.33131
all valid input pairs given C=0: 0.99393
redraw time tau: 10.0 ns
relaxation time at g=1: 251.9 ns
relaxation time at g=2: 13420 ns
large-g formula at g=1: 245.7 ns
large-g formula at g=2: 13414 ns
relaxation / large-g formula at g=3: 1.000008
input offset: 5.0 mV
worst valid-state ratio from offsets: 1.822
weight error: 1.0 %
worst valid-state ratio from weight errors: 1.169
lowest valid probability, weight errors: 0.98563
change of V_0: 10 %
valid probability, V_0 raised: 0.98062
valid probability, V_0 lowered: 0.99127
network delay: 0.10 ns
delay / redraw time: 0.010
valid probability with delay: 0.98604
valid probability, simultaneous updates: 0.07448
largest input voltage: 300 mV
supply voltage: 800 mV
available half swing: 400 mV
\end{verbatim}
